# Kohn-Sham inversion of the CCSD density of helium: a program that tests the result

```python
"""Helium: inversion of the CCSD density to the Kohn-Sham orbital and potential.

Result under test (atomic units, clamped nucleus, nonrelativistic):
    phi = sqrt(n/2),  T_s = integral |grad n|^2/(8 n),
    v_s = eps + (laplacian phi)/(2 phi),  eps = E(He) - E(He+),
    T_c = T - T_s, about 0.0366 hartree in the complete-basis limit.
n: spin-summed density; T: interacting kinetic energy; T_s: Kohn-Sham kinetic
energy; v_s: Kohn-Sham potential; L: highest angular momentum in the basis.
The reference is a variational wavefunction exp(-zeta s) P(s, t^2, u) with
s = r1 + r2, t = r1 - r2, u = |r1 - r2| (vector distance).
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.laguerre import laggauss
from numpy.polynomial.polynomial import polyval3d
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants
from pyscf import gto, scf, cc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
# lowest exponent, ratio, number of even-tempered Gaussians for s, p, d, f
SHELLS = [(0.08, 2.1, 16), (0.15, 2.2, 8), (0.40, 2.4, 5), (0.60, 2.4, 4)]

# radial quadrature on 0 < r < 9 bohr, with r = 9 x^2
x_nodes, x_weights = leggauss(120)
x_unit = 0.5 * (x_nodes + 1)
R_GRID = 9 * x_unit**2
R_WEIGHT = 0.5 * x_weights * 18 * x_unit


def kinetic_from_density(n, n1):
    return np.sum(R_WEIGHT * 4 * np.pi * R_GRID**2 * n1**2 / (8 * n))


def potential_minus_eps(r, n, n1, n2):
    return n2 / (4 * n) - n1**2 / (8 * n**2) + n1 / (2 * r * n)


def gaussian_density(mol, dm, r):
    """Density and its first two radial derivatives along the z axis."""
    points = np.zeros((len(r), 3))
    points[:, 2] = r
    ao = mol.eval_gto("GTOval_sph_deriv2", points)
    f, fz, fzz = ao[0], ao[3], ao[9]
    fd, fzd = f @ dm, fz @ dm
    n = np.sum(fd * f, axis=1)
    n1 = 2 * np.sum(fd * fz, axis=1)
    n2 = 2 * np.sum(fzd * fz + fd * fzz, axis=1)
    return n, n1, n2


def run_ccsd(lmax):
    basis = [[l, [a0 * q**k, 1.0]]
             for l, (a0, q, count) in enumerate(SHELLS[:lmax + 1])
             for k in range(count)]
    mol = gto.M(atom="He 0 0 0", basis={"He": basis}, verbose=0)
    mf = scf.RHF(mol)
    mf.init_guess = "1e"
    mf.conv_tol = 1e-12
    mf.kernel()
    solver = cc.CCSD(mf)
    solver.conv_tol, solver.conv_tol_normt = 1e-11, 1e-8
    solver.max_cycle = 100
    solver.kernel()
    solver.solve_lambda()
    assert mf.converged and solver.converged and solver.converged_lambda
    mo = mf.mo_coeff
    dm_mo = solver.make_rdm1()
    dm = mo @ dm_mo @ mo.T

    # two-electron wavefunction generated by the cluster amplitudes
    coef = np.zeros_like(dm_mo)
    t1 = solver.t1[0]
    coef[0, 0] = 1
    coef[0, 1:] = coef[1:, 0] = t1
    coef[1:, 1:] = solver.t2[0, 0] + np.outer(t1, t1)
    norm = np.sum(coef**2)
    h_ao = mf.get_hcore()
    h_mo = mo.T @ h_ao @ mo
    repulsion = mo.T @ mf.get_k(dm=mo @ coef @ mo.T, hermi=1) @ mo
    h_coef = h_mo @ coef + coef @ h_mo + repulsion
    energy = solver.e_tot
    gap = mf.mo_energy - mf.mo_energy[0]
    residual = (h_coef - energy * coef) / (gap[:, None] + gap[None, :] + 1)
    residual_max = np.max(np.abs(residual))
    density_error = np.max(np.abs(dm_mo - 2 * coef @ coef.T / norm))
    assert residual_max < 1e-6
    assert density_error < 1e-6
    assert abs(np.sum(coef * h_coef) / norm - energy) < 1e-7

    t_ao = mol.intor("int1e_kin")
    t_full = np.sum(t_ao * dm)
    t_hf = np.sum(t_ao * mf.make_rdm1())
    n, n1, _ = gaussian_density(mol, dm, R_GRID)
    electrons = np.sum(R_WEIGHT * 4 * np.pi * R_GRID**2 * n)
    assert abs(electrons - 2) < 1e-5
    t_s = kinetic_from_density(n, n1)
    hartree = 0.5 * np.sum(dm * mf.get_j(dm=dm))
    v_ne = np.sum(dm * mol.intor("int1e_nuc"))
    v_ee = np.sum(coef * repulsion) / norm
    e_c = energy - (t_s + v_ne + 0.5 * hartree)
    assert abs(e_c - (t_full - t_s + v_ee - 0.5 * hartree)) < 1e-6
    assert abs(energy + t_full) < 5e-4      # virial theorem, finite basis
    ion = eigh(h_ao, mf.get_ovlp(), eigvals_only=True)[0]
    return dict(mol=mol, dm=dm, E=energy, EHF=mf.e_tot, T=t_full, THF=t_hf,
                Ts=t_s, Tc=t_full - t_s, Ec=e_c, U=hartree, Vee=v_ee, ion=ion,
                residual=residual_max, density_error=density_error,
                nao=mol.nao)


small = run_ccsd(2)
large = run_ccsd(3)


def partial_wave_limit(key):
    """Remove an error proportional to (L+1)^-3 using L = 2 and L = 3."""
    return (64 * large[key] - 27 * small[key]) / 37


# ---- explicitly correlated reference -------------------------------------
ZETA, DEGREE = 1.9, 7
powers = np.array([(l, 2 * m, k) for l in range(DEGREE + 1)
                   for m in range(DEGREE // 2 + 1) for k in range(DEGREE + 1)
                   if l + 2 * m + k <= DEGREE])
ys, ws = laggauss(16)
xl, wl = leggauss(16)
xl, wl = 0.5 * (xl + 1), 0.5 * wl
s, a, b = [g.ravel()[:, None] for g in
           np.meshgrid(ys / (2 * ZETA), xl, xl, indexing="ij")]
weight = np.einsum("i,j,k->ijk", ws / (2 * ZETA), wl, wl).ravel()[:, None]
u = s * a
t = u * b
weight = weight * s * u
pl, pt, pu = [powers[:, i].astype(float)[None, :] for i in range(3)]
F = s**pl * t**pt * u**pu
Fs, Ft, Fu = (pl / s - ZETA) * F, pt / t * F, pu / u * F
volume = u * (s**2 - t**2)
overlap = F.T @ (weight * volume * F)
kinetic = sum(G.T @ (weight * volume * G) for G in (Fs, Ft, Fu))
cross = Fu.T @ (weight * (s * (u**2 - t**2) * Fs + t * (s**2 - u**2) * Ft))
kinetic = kinetic + cross + cross.T
potential = F.T @ (weight * (s**2 - t**2 - 8 * s * u) * F)
scale = 1 / np.sqrt(np.diag(overlap))
w_ov, vec_ov = eigh(scale[:, None] * overlap * scale[None, :])
keep = w_ov > 1e-12                       # drop numerically dependent terms
X = scale[:, None] * vec_ov[:, keep] / np.sqrt(w_ov[keep])
levels, vectors = eigh(X.T @ (kinetic + potential) @ X)
c_ref = X @ vectors[:, 0]
E_ref = levels[0]
T_ref = c_ref @ kinetic @ c_ref
tensor = np.zeros((DEGREE + 1, DEGREE // 2 + 1, DEGREE + 1))
for (l, m2, k), value in zip(powers, c_ref):
    tensor[l, m2 // 2, k] = value / np.sqrt(2 * np.pi**2)

x_in, w_in = leggauss(40)
x_u, w_u = leggauss(12)


def reference_density(r):
    inner = 0.5 * r * (x_in + 1)
    r2 = np.concatenate([inner, r + ys / (2 * ZETA)])
    w2 = np.concatenate([0.5 * r * w_in * np.exp(-2 * ZETA * (r + inner)),
                         ws / (2 * ZETA) * np.exp(-4 * ZETA * r)])
    half = np.minimum(r, r2)[:, None]
    dist = np.maximum(r, r2)[:, None] + half * x_u[None, :]
    one = np.ones_like(dist)
    psi = polyval3d((r + r2)[:, None] * one, ((r - r2)**2)[:, None] * one,
                    dist, tensor)
    shell = np.sum(half * w_u[None, :] * dist * psi**2, axis=1)
    return 4 * np.pi / r * np.sum(w2 * r2 * shell)


def reference_derivatives(r):
    h = min(0.01, r / 4)
    m2, m1, c0, p1, p2 = [reference_density(r + k * h) for k in range(-2, 3)]
    first = (m2 - 8 * m1 + 8 * p1 - p2) / (12 * h)
    second = (-m2 + 16 * m1 - 30 * c0 + 16 * p1 - p2) / (12 * h**2)
    return c0, first, second


n_ref, n1_ref, _ = np.array([reference_derivatives(r) for r in R_GRID]).T
assert abs(np.sum(R_WEIGHT * 4 * np.pi * R_GRID**2 * n_ref) - 2) < 1e-5
Ts_ref = kinetic_from_density(n_ref, n1_ref)
Tc_ref = T_ref - Ts_ref
assert abs(E_ref + T_ref) < 1e-4          # virial theorem
assert abs(Tc_ref - 0.0366) < 1e-4
assert abs(partial_wave_limit("E") - E_ref) < 1e-4
# T is not variational, so basis errors enter it at first order
assert abs(partial_wave_limit("Tc") - Tc_ref) < 2e-4

# ---- potential: comparison at intermediate radii -------------------------
mol, dm = large["mol"], large["dm"]
eps = large["E"] - large["ion"]
eps_ref = E_ref + 2.0                     # He+ energy is -Z^2/2 = -2
radii = np.array([0.2, 0.5, 1.0, 1.5, 2.0, 3.0])
n_tab, n1_tab, n2_tab = gaussian_density(mol, dm, radii)
vs_tab = eps + potential_minus_eps(radii, n_tab, n1_tab, n2_tab)
vs_ref = np.array([eps_ref + potential_minus_eps(r, *reference_derivatives(r))
                   for r in radii])
vh_tab = []
for r in radii:
    with mol.with_rinv_origin((0.0, 0.0, r)):
        vh_tab.append(np.sum(dm * mol.intor("int1e_rinv")))
vh_tab = np.array(vh_tab)
vxc_tab = vs_tab + 2 / radii - vh_tab
assert np.max(np.abs(vs_tab - vs_ref)[radii <= 2.0]) < 0.05
r_far = 4.0
vs_far = eps_ref + potential_minus_eps(r_far, *reference_derivatives(r_far))
assert abs(vs_far + 1 / r_far) < 0.03
r_near = np.array([0.001])
vs_near = (eps + potential_minus_eps(r_near, *gaussian_density(mol, dm, r_near)))[0]
assert vs_near > -1 / r_near[0]           # Gaussians miss the -2/r divergence

# ---- put the inverted potential back into the one-electron equation -------
step = 0.0025
r_fd = step * np.arange(1, 2800)
n_fd, n1_fd, n2_fd = gaussian_density(mol, dm, r_fd)
v_fd = eps + potential_minus_eps(r_fd, n_fd, n1_fd, n2_fd)
value, chi = eigh_tridiagonal(1 / step**2 + v_fd,
                              np.full(len(r_fd) - 1, -0.5 / step**2),
                              select="i", select_range=(0, 0))
eps_fd = value[0]
chi2 = chi[:, 0]**2 / step
Ts_fd = 2 * (eps_fd - step * np.sum(chi2 * v_fd))
orbital_error = np.max(np.abs(chi2 - 2 * np.pi * r_fd**2 * n_fd))
assert abs(eps_fd - eps) < 1e-3
assert abs(Ts_fd - large["Ts"]) < 5e-3
assert orbital_error < 2e-3

print("Energies in hartree, lengths in bohr, unless stated")
for name, d in (("L=2", small), ("L=3", large)):
    print(f"{name}: number of basis functions = {d['nao']}")
    print(f"{name}: E(HF) = {d['EHF']:.6f}, E(CCSD) = {d['E']:.6f}")
    print(f"{name}: T = {d['T']:.6f}, T_s = {d['Ts']:.6f}, T_c = {d['Tc']:.6f}")
    print(f"{name}: T_HF = {d['THF']:.6f}, T - T_HF = {d['T'] - d['THF']:.6f}")
    print(f"{name}: V_ee = {d['Vee']:.6f}, U = {d['U']:.6f}, E_c = {d['Ec']:.6f}")
    print(f"{name}: virial sum E + T = {d['E'] + d['T']:.1e}")
print(f"L=3: largest scaled eigenvector residual = {large['residual']:.1e}")
print(f"L=3: Lagrangian minus wavefunction density matrix, max = "
      f"{large['density_error']:.1e}")
print(f"Extrapolated E = {partial_wave_limit('E'):.6f}")
print(f"Extrapolated T = {partial_wave_limit('T'):.6f}")
print(f"Extrapolated T_s = {partial_wave_limit('Ts'):.6f}")
print(f"Extrapolated T_c = {partial_wave_limit('Tc'):.5f}")
print(f"Extrapolated E_c = {partial_wave_limit('Ec'):.5f}")
print(f"Reference: terms = {len(powers)}, retained = {np.sum(keep)}, "
      f"zeta = {ZETA} 1/bohr")
print(f"Reference: E = {E_ref:.7f}, T = {T_ref:.6f}, T_s = {Ts_ref:.6f}")
print(f"Reference: T_c = {Tc_ref:.5f} hartree = {Tc_ref * HARTREE_EV:.3f} eV")
print(f"L=3: E(He+) = {large['ion']:.6f}, eps = {eps:.6f}")
print(f"Reference: eps = {eps_ref:.6f}")
print("r (bohr), n (bohr^-3), phi (bohr^-3/2), then in hartree:")
print("v_s CCSD, v_s reference, v_H CCSD, v_xc CCSD")
for row in zip(radii, n_tab, np.sqrt(n_tab / 2), vs_tab, vs_ref, vh_tab, vxc_tab):
    print("{:.1f}  {:.6f}  {:.6f}  {:.3f}  {:.3f}  {:.3f}  {:.3f}".format(*row))
print(f"Reference v_s at r = {r_far:.1f}: {vs_far:.4f}; -1/r = {-1 / r_far:.4f}")
print(f"CCSD v_s at r = {r_near[0]:.3f}: {vs_near:.0f}; -2/r = {-2 / r_near[0]:.0f}")
print(f"Radial equation: grid step = {step} bohr, end = {r_fd[-1] + step:.1f} bohr")
print(f"Radial equation: eps = {eps_fd:.5f}, T_s = {Ts_fd:.4f}")
print(f"Radial equation: max error of radial probability = "
      f"{orbital_error:.1e} 1/bohr")
print("every check passed")
```

It prints:

```
Energies in hartree, lengths in bohr, unless stated
L=2: number of basis functions = 65
L=2: E(HF) = -2.861678, E(CCSD) = -2.902744
L=2: T = 2.902698, T_s = 2.866445, T_c = 0.036254
L=2: T_HF = 2.861671, T - T_HF = 0.041027
L=2: V_ee = 0.946957, U = 2.048690, E_c = -0.041134
L=2: virial sum E + T = -4.5e-05
L=3: number of basis functions = 93
L=3: E(HF) = -2.861678, E(CCSD) = -2.903275
L=3: T = 2.903167, T_s = 2.866689, T_c = 0.036479
L=3: T_HF = 2.861671, T - T_HF = 0.041496
L=3: V_ee = 0.946308, U = 2.048899, E_c = -0.041663
L=3: virial sum E + T = -1.1e-04
L=3: largest scaled eigenvector residual = 1.7e-10
L=3: Lagrangian minus wavefunction density matrix, max = 5.1e-09
Extrapolated E = -2.903663
Extrapolated T = 2.903510
Extrapolated T_s = 2.866867
Extrapolated T_c = 0.03664
Extrapolated E_c = -0.04205
Reference: terms = 70, retained = 70, zeta = 1.9 1/bohr
Reference: E = -2.9037235, T = 2.903717, T_s = 2.867074
Reference: T_c = 0.03664 hartree = 0.997 eV
L=3: E(He+) = -1.999998, eps = -0.903277
Reference: eps = -0.903723
r (bohr), n (bohr^-3), phi (bohr^-3/2), then in hartree:
v_s CCSD, v_s reference, v_H CCSD, v_xc CCSD
0.2  1.652447  0.908968  -8.440  -8.444  3.169  -1.609
0.5  0.543023  0.521068  -2.683  -2.683  2.590  -1.273
1.0  0.098637  0.222078  -1.082  -1.083  1.786  -0.868
1.5  0.020278  0.100692  -0.676  -0.676  1.292  -0.634
2.0  0.004470  0.047275  -0.501  -0.500  0.991  -0.492
3.0  0.000241  0.010988  -0.334  -0.333  0.666  -0.334
Reference v_s at r = 4.0: -0.2485; -1/r = -0.2500
CCSD v_s at r = 0.001: -410; -2/r = -2000
Radial equation: grid step = 0.0025 bohr, end = 7.0 bohr
Radial equation: eps = -0.90329, T_s = 2.8668
Radial equation: max error of radial probability = 2.8e-05 1/bohr
every check passed
```
